# Where Γ2′ and Γ25′ cross between germanium and grey tin: verification in Python

```python
"""Order of Gamma2' and Gamma25' on a straight path from Ge to grey Sn.

Claim under test: D = E(Gamma2') - E(Gamma25') decides the order without
spin-orbit coupling; with it the order is decided by
D_so = E(Gamma7-) - E(Gamma8+), which is D - Delta/3 to first order.
a: lattice constant (nm); V3, V8, V11: symmetric form factors (Ry);
x: path fraction (0 = Ge, 1 = Sn); lam: spin-orbit strength (eV nm^2);
Delta: splitting E(Gamma8+) - E(Gamma7+) (eV); b: projector width (nm).
Integer vectors g are reciprocal vectors in units of 2 pi / a.
The origin is the bond centre; the atoms sit at +-(a/8)(1,1,1).
"""
import numpy as np
from scipy.constants import hbar, m_e, e, k as k_boltzmann, physical_constants
from scipy.integrate import simpson
from scipy.optimize import brentq

RY = physical_constants["Rydberg constant times hc in eV"][0]
KIN = hbar**2 / (2 * m_e * e) * 1e18          # eV nm^2
GE = np.array([0.566, -0.23, 0.01, 0.06])
SN = np.array([0.649, -0.20, 0.00, 0.04])
DELTA_GE, DELTA_SN = 0.3, 0.8                 # rough target splittings, eV
WIDTH = 0.03
SHELLS = (3, 8, 11, 16)
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def path(x):
    return GE + x * (SN - GE)


def make_basis(cutoff):
    """Plane waves up to g^2 = cutoff, and matrices in parity blocks."""
    m = int(np.sqrt(cutoff)) + 1
    r = range(-m, m + 1)
    g = np.array([(h, k, l) for h in r for k in r for l in r
                  if h % 2 == k % 2 == l % 2
                  and h * h + k * k + l * l <= cutoff])
    index = {tuple(v): i for i, v in enumerate(g)}
    half = [i for i, v in enumerate(g) if tuple(v) > (0, 0, 0)]
    even = np.zeros((len(g), len(half) + 1))
    odd = np.zeros((len(g), len(half)))
    even[index[(0, 0, 0)], 0] = 1
    for j, i in enumerate(half):
        minus = index[tuple(-g[i])]
        even[i, j + 1] = even[minus, j + 1] = np.sqrt(0.5)
        odd[i, j], odd[minus, j] = np.sqrt(0.5), -np.sqrt(0.5)
    diff = g[:, None, :] - g[None, :, :]
    d2 = (diff**2).sum(-1)
    phase = np.pi / 4 * diff.sum(-1)
    cross = np.cross(g[:, None, :], g[None, :, :])
    g2 = (g**2).sum(1)
    basis = {"g": g, "g2": g2, "d2": d2, "phase": phase}
    for name, u in (("even", even), ("odd", odd)):
        pots = [u.T @ ((d2 == s) * np.cos(phase)) @ u for s in SHELLS]
        so = sum(-1j * np.kron(u.T @ (cross[:, :, i] * np.cos(phase)) @ u,
                               PAULI[i]) for i in range(3))
        basis[name] = {"u": u, "g2": (u**2).T @ g2, "pots": pots, "so": so}
    return basis


def hamiltonian(basis, parity, p, lam=None, width=WIDTH, v16=0.0):
    block = basis[parity]
    q2 = (2 * np.pi / p[0])**2
    h = np.diag(KIN * q2 * block["g2"])
    for v, mat in zip((p[1], p[2], p[3], v16), block["pots"]):
        h = h + RY * v * mat
    if lam is None:
        return h
    damp = np.repeat(np.exp(-block["g2"] * q2 * width**2 / 2), 2)
    return np.kron(h, np.eye(2)) + lam * q2 * np.outer(damp, damp) * block["so"]


def scalar_levels(basis, p, v16=0.0):
    ev = np.linalg.eigvalsh(hamiltonian(basis, "even", p, v16=v16))
    od = np.linalg.eigvalsh(hamiltonian(basis, "odd", p, v16=v16))
    return ev, od


def scalar_gap(basis, p, v16=0.0):
    ev, od = scalar_levels(basis, p, v16)
    return od[0] - ev[1:4].mean()


def spinor_levels(basis, p, lam, width=WIDTH):
    ev = np.linalg.eigvalsh(hamiltonian(basis, "even", p, lam, width))
    od = np.linalg.eigvalsh(hamiltonian(basis, "odd", p, lam, width))
    return ev, od


def spinor_gap(basis, p, lam, width=WIDTH):
    ev, od = spinor_levels(basis, p, lam, width)
    return od[0] - ev[4:8].mean()


def splitting(basis, p, lam, width=WIDTH):
    ev = np.linalg.eigvalsh(hamiltonian(basis, "even", p, lam, width))
    return ev[4:8].mean() - ev[2:4].mean()


def calibrate(basis, p, target, width=WIDTH):
    small = 1e-5
    guess = target * small / splitting(basis, p, small, width)
    return brentq(lambda s: splitting(basis, p, s, width) - target,
                  0.3 * guess, 2.0 * guess, xtol=1e-10)


def crossings(func, upper=1.5):
    xs = np.linspace(0, upper, 16)
    f = [func(x) for x in xs]
    return [brentq(func, xs[i], xs[i + 1], xtol=1e-7)
            for i in range(len(xs) - 1) if f[i] * f[i + 1] < 0]


def show_roots(roots):
    return ", ".join(f"{r:.3f}" for r in roots) if roots else "none"


def two_shell(p):
    """Hand-reduced lowest Gamma2' and Gamma25' from {111} and {200}."""
    t = KIN * (2 * np.pi / p[0])**2
    v3, v8, v11 = RY * p[1:]
    c2, c25 = np.sqrt(6) * (v3 + v11), np.sqrt(2) * (v3 - v11)
    e2 = np.linalg.eigvalsh([[3*t + 3*v8, c2], [c2, 4*t + 4*v8]])[0]
    e25 = np.linalg.eigvalsh([[3*t - v8, c25], [c25, 4*t]])[0]
    return e2, e25


main = make_basis(35)
large = make_basis(59)

# Hand-reduced matrices against diagonalization of the same few waves.
tiny = make_basis(4)
for p in (GE, SN, np.array([0.60, -0.21, 0.02, 0.03])):
    ev, od = scalar_levels(tiny, p)
    e2, e25 = two_shell(p)
    assert abs(od[0] - e2) < 1e-9
    assert np.max(np.abs(ev[1:4] - e25)) < 1e-9

# The {220} waves couple to Gamma25' and leave Gamma2' alone.
ev4, od4 = scalar_levels(tiny, SN)
ev8, od8 = scalar_levels(make_basis(8), SN)
drop25, drop2 = ev8[1:4].mean() - ev4[1:4].mean(), od8[0] - od4[0]
assert abs(drop2) < 1e-9 and drop25 < -0.05

# Symmetry labels and energies from real-space wave functions.
n = 24
axis = np.arange(n) / n
grid = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1)
waves = np.exp(2j * np.pi * (grid.T @ main["g"].T))
atom = np.full(3, 1 / 8)
at_atom = np.exp(2j * np.pi * main["g"] @ atom)
site = {}
for name, p in (("Ge", GE), ("Sn", SN)):
    strength = np.zeros(len(main["g"]))
    for shell, v in zip((3, 8, 11), p[1:]):
        strength[main["g2"] == shell] = RY * v
    potential = sum(waves @ (strength * np.exp(-2j * np.pi * s
                    * (main["g"] @ atom))) for s in (1, -1)).real / 2
    for label, parity, cols in (("2'", "odd", [0]), ("25'", "even", [1, 2, 3])):
        val, vec = np.linalg.eigh(hamiltonian(main, parity, p))
        amp2 = grad2 = 0.0
        for c in cols:
            coef = main[parity]["u"] @ vec[:, c]
            psi = waves @ coef
            energy = (KIN * (2*np.pi/p[0])**2 * np.sum(coef**2 * main["g2"])
                      + np.mean(np.abs(psi)**2 * potential))
            assert abs(energy - val[c]) < 1e-8
            amp2 += abs(at_atom @ coef)**2
            grad2 += np.sum(np.abs((at_atom * coef) @ main["g"])**2)
        site[name, label] = amp2
        if parity == "odd":
            assert amp2 > 1e-2 and val[1] - val[0] > 1e-3
        else:
            assert amp2 < 1e-12 and grad2 > 1e-2
            assert np.ptp(val[1:4]) < 1e-8
            assert val[1] - val[0] > 1e-3 and val[4] - val[3] > 1e-3
del waves


def full_gap(p, antisym):
    """Gap from the full matrix; antisym: g^2 -> (V_A - V_B)/2 in Ry."""
    h = np.diag(KIN * (2*np.pi/p[0])**2 * main["g2"]).astype(complex)
    for shell, v in zip((3, 8, 11), p[1:]):
        h += RY * v * (main["d2"] == shell) * np.cos(main["phase"])
    for shell, v in antisym.items():
        h -= 1j * RY * v * (main["d2"] == shell) * np.sin(main["phase"])
    lev = np.linalg.eigvalsh(h)
    if np.ptp(lev[1:4]) < 1e-7:
        return lev[4] - lev[1:4].mean()
    assert np.ptp(lev[2:5]) < 1e-7
    return lev[1] - lev[2:5].mean()


for x in (0.0, 0.5):
    assert abs(full_gap(path(x), {}) - scalar_gap(main, path(x))) < 1e-8
# The 200 form factor is interpolated linearly in g^2 between shells 3 and 8.
v4 = [p[1] + (p[2] - p[1]) / 5 for p in (GE, SN)]
order_shift = full_gap(path(0.5), {3: (GE[1] - SN[1]) / 2,
                                   4: (v4[0] - v4[1]) / 2,
                                   11: (GE[3] - SN[3]) / 2}) \
    - scalar_gap(main, path(0.5))


def gradient(p):
    out = []
    for i in range(4):
        d = np.zeros(4)
        d[i] = 1e-5
        out.append((scalar_gap(main, p + d) - scalar_gap(main, p - d)) / 2e-5)
    return np.array(out)


# Division of the change of D among the four parameters along the path.
xs = np.linspace(0, 1, 21)
parts = simpson(np.array([gradient(path(x)) for x in xs]) * (SN - GE),
                x=xs, axis=0)
d_ge, d_sn = scalar_gap(main, GE), scalar_gap(main, SN)
assert abs(parts.sum() - (d_sn - d_ge)) < 1e-4

# First-order pattern of the spin-orbit splitting.
for p in (GE, SN):
    ev0, od0 = scalar_levels(main, p)
    ev1, od1 = spinor_levels(main, p, 1e-5)
    delta = ev1[4:8].mean() - ev1[2:4].mean()
    assert delta > 0
    assert abs((ev1[4:8].mean() - ev0[1:4].mean()) / delta - 1/3) < 0.01
    assert abs((ev1[2:4].mean() - ev0[1:4].mean()) / delta + 2/3) < 0.01
    assert abs(od1[0] - od0[0]) / delta < 0.01

lam_ge = calibrate(main, GE, DELTA_GE)
lam_sn = calibrate(main, SN, DELTA_SN)


def lam_path(x):
    return lam_ge + x * (lam_sn - lam_ge)


def gap_so(x):
    return spinor_gap(main, path(x), lam_path(x))


rule_error = {}
gamma_gap = {}
for name, x in (("Ge", 0.0), ("Sn", 1.0)):
    ev, od = spinor_levels(main, path(x), lam_path(x))
    assert np.ptp(ev[4:8]) < 1e-7 and np.ptp(ev[2:4]) < 1e-7
    assert np.ptp(od[:2]) < 1e-7 and od[2] - od[1] > 1e-3
    delta = ev[4:8].mean() - ev[2:4].mean()
    rule_error[name] = gap_so(x) - (scalar_gap(main, path(x)) - delta / 3)
    assert abs(rule_error[name]) < 0.1 * delta
    merged = np.sort(np.concatenate([ev, od]))
    gamma_gap[name] = merged[8] - merged[7]
    if gap_so(x) < 0 < od[0] - ev[2:4].mean():
        assert gamma_gap[name] < 1e-7
    split_off_gap = od[0] - ev[2:4].mean()

roots = crossings(lambda x: scalar_gap(main, path(x)))
roots_small = crossings(lambda x: np.subtract(*two_shell(path(x))))
roots_so = crossings(gap_so)
assert len(roots_so) == 1
x_so = roots_so[0]
slope_so = (gap_so(x_so + 1e-3) - gap_so(x_so - 1e-3)) / 2e-3
assert slope_so < 0 and gap_so(0.0) > 0

# Convergence with the number of waves, at fixed parameters.
conv = [scalar_gap(large, p) - scalar_gap(main, p) for p in (GE, SN)]
conv_so = spinor_gap(large, path(x_so), lam_path(x_so)) - gap_so(x_so)
assert max(abs(c) for c in conv) < 0.01 and abs(conv_so) < 0.02

# Sizes of neglected or uncertain effects.
grad_sn = gradient(SN)
rounding = 0.005 * np.abs(grad_sn[1:])
v16_shift = scalar_gap(main, SN, 0.01) - d_sn
expansion = grad_sn[0] * SN[0] * 5e-6 * 300
wide = 0.05
lw_ge = calibrate(main, GE, DELTA_GE, wide)
lw_sn = calibrate(main, SN, DELTA_SN, wide)
gap_wide = spinor_gap(main, path(x_so), lw_ge + x_so * (lw_sn - lw_ge), wide)

for name, p in (("Ge", GE), ("Sn", SN)):
    print(f"{name}: a = {p[0]:.3f} nm; V3, V8, V11 = "
          f"{p[1]:.2f}, {p[2]:.2f}, {p[3]:.2f} Ry")
    t = KIN * (2 * np.pi / p[0])**2
    e2, e25 = two_shell(p)
    print(f"{name}: T = {t:.4f} eV")
    print(f"{name} two-shell G2', G25', D: {e2:.3f}, {e25:.3f}, {e2-e25:.3f} eV")
    ev, od = scalar_levels(main, p)
    print(f"{name} converged G2', G25', D: {od[0]:.3f}, {ev[1]:.3f}, "
          f"{od[0]-ev[1]:.3f} eV")
    print(f"{name} site density G2' (cell mean 1): {site[name, chr(50)+chr(39)]:.3f}")
print(f"Sn, adding {{220}}: G25' {drop25:.3f} eV, G2' {abs(drop2):.3f} eV")
print("waves at cutoffs 35, 59:", len(main["g"]), len(large["g"]))
for cut in (4, 8, 11, 19, 24):
    print(f"Sn D at cutoff {cut}: {scalar_gap(make_basis(cut), SN):.3f} eV")
print(f"D shift, cutoff 35 to 59: Ge {conv[0]:.5f}, Sn {conv[1]:.5f} eV")
for label, value in zip(("a", "V3", "V8", "V11"), parts):
    print(f"part of D(1)-D(0) from {label}: {value:.3f} eV")
print(f"D(1)-D(0): {d_sn - d_ge:.3f} eV")
print(f"target Delta: Ge {DELTA_GE:.1f}, Sn {DELTA_SN:.1f} eV; b = {WIDTH} nm")
print(f"lam: Ge {lam_ge:.3e}, Sn {lam_sn:.3e} eV nm^2")
for x in (0, 0.25, 0.5, 0.75, 1):
    print(f"x = {x:.2f}: D = {scalar_gap(main, path(x)):.3f}, "
          f"D_so = {gap_so(x):.3f} eV")
print("crossing x, two-shell, no spin-orbit:", show_roots(roots_small))
print("crossing x, converged, no spin-orbit:", show_roots(roots))
print("(x above 1 is extrapolation beyond Sn; searched to 1.5)")
print("crossing x, main basis, with spin-orbit:", show_roots(roots_so))
p = path(x_so)
print(f"there: a = {p[0]:.4f} nm; V3, V8, V11 = "
      f"{p[1]:.4f}, {p[2]:.4f}, {p[3]:.4f} Ry")
print(f"there: D = {scalar_gap(main, p):.3f} eV, Delta = "
      f"{splitting(main, p, lam_path(x_so)):.3f} eV")
print(f"there: dD_so/dx = {slope_so:.3f} eV")
print(f"there: D_so shift, cutoff 35 to 59: {conv_so:.5f} eV")
print(f"error of D - Delta/3: Ge {rule_error['Ge']:.4f}, "
      f"Sn {rule_error['Sn']:.4f} eV")
print(f"Sn: G7- minus G7+ = {split_off_gap:.3f} eV")
print(f"gap at Gamma, 8 electrons: Ge {gamma_gap['Ge']:.3f}, "
      f"Sn {abs(gamma_gap['Sn']):.3f} eV")
print("Sn D change per 0.005 Ry in V3, V8, V11: "
      + ", ".join(f"{v:.3f}" for v in rounding) + " eV")
print(f"Sn D worst-case rounding: {rounding.sum():.3f} eV")
print("sign of D at Sn safe against rounding:", bool(abs(d_sn) > rounding.sum()))
print("sign of D_so at Sn safe against rounding:",
      bool(abs(gap_so(1.0)) > rounding.sum()))
print(f"Sn D change for V16 = 0.01 Ry: {v16_shift:.3f} eV")
print(f"Sn D change, 300 K expansion at 5e-6/K, form factors held fixed: {expansion:.4f} eV")
print(f"zincblende order at x = 0.5, D change: {order_shift:.4f} eV")
print(f"b = {wide} nm: crossing moves by {-gap_wide / slope_so:.4f} in x")
print(f"thermal energy at 300 K: {k_boltzmann * 300 / e:.4f} eV")
print("OK")
```

Running it gives:

```
Ge: a = 0.566 nm; V3, V8, V11 = -0.23, 0.01, 0.06 Ry
Ge: T = 4.6952 eV
Ge two-shell G2', G25', D: 10.750, 10.285, 0.466 eV
Ge converged G2', G25', D: 10.653, 9.430, 1.223 eV
Ge site density G2' (cell mean 1): 8.371
Sn: a = 0.649 nm; V3, V8, V11 = -0.20, 0.00, 0.04 Ry
Sn: T = 3.5710 eV
Sn two-shell G2', G25', D: 6.875, 7.548, -0.672 eV
Sn converged G2', G25', D: 6.767, 6.806, -0.038 eV
Sn site density G2' (cell mean 1): 9.624
Sn, adding {220}: G25' -0.469 eV, G2' 0.000 eV
waves at cutoffs 35, 59: 229 531
Sn D at cutoff 4: -0.672 eV
Sn D at cutoff 8: -0.203 eV
Sn D at cutoff 11: -0.063 eV
Sn D at cutoff 19: -0.036 eV
Sn D at cutoff 24: -0.039 eV
D shift, cutoff 35 to 59: Ge 0.00008, Sn 0.00006 eV
part of D(1)-D(0) from a: 0.137 eV
part of D(1)-D(0) from V3: 0.285 eV
part of D(1)-D(0) from V8: -0.531 eV
part of D(1)-D(0) from V11: -1.153 eV
D(1)-D(0): -1.261 eV
target Delta: Ge 0.3, Sn 0.8 eV; b = 0.03 nm
lam: Ge 1.121e-04, Sn 3.062e-04 eV nm^2
x = 0.00: D = 1.223, D_so = 1.126 eV
x = 0.25: D = 0.919, D_so = 0.785 eV
x = 0.50: D = 0.607, D_so = 0.438 eV
x = 0.75: D = 0.288, D_so = 0.086 eV
x = 1.00: D = -0.038, D_so = -0.271 eV
crossing x, two-shell, no spin-orbit: 0.412
crossing x, converged, no spin-orbit: 0.971
(x above 1 is extrapolation beyond Sn; searched to 1.5)
crossing x, main basis, with spin-orbit: 0.811
there: a = 0.6333 nm; V3, V8, V11 = -0.2057, 0.0019, 0.0438 Ry
there: D = 0.209 eV, Delta = 0.701 eV
there: dD_so/dx = -1.425 eV
there: D_so shift, cutoff 35 to 59: 0.00161 eV
error of D - Delta/3: Ge 0.0030, Sn 0.0336 eV
Sn: G7- minus G7+ = 0.529 eV
gap at Gamma, 8 electrons: Ge 1.126, Sn 0.000 eV
Sn D change per 0.005 Ry in V3, V8, V11: 0.050, 0.271, 0.296 eV
Sn D worst-case rounding: 0.616 eV
sign of D at Sn safe against rounding: False
sign of D_so at Sn safe against rounding: False
Sn D change for V16 = 0.01 Ry: 0.137 eV
Sn D change, 300 K expansion at 5e-6/K, form factors held fixed: 0.0012 eV
zincblende order at x = 0.5, D change: 0.0749 eV
b = 0.05 nm: crossing moves by -0.0134 in x
thermal energy at 300 K: 0.0259 eV
OK
```
